# Iron in Boron-Doped Silicon from Lifetimes Before and After Pair Dissociation

## Result

Boron-doped silicon contains iron at total density $N$, partly as isolated interstitial atoms (label $i$) and partly bound to boron in pairs (label $p$). A treatment that breaks the pairs changes the carrier lifetime from $\tau_b$ to $\tau_a$. If both lifetimes are taken at the same excess electron density $\Delta$, and all other recombination is unchanged, then

$$N=C\left(\frac1{\tau_a}-\frac1{\tau_b}\right),\qquad C=\frac{1}{(x_b-x_a)\,[\chi_i(\Delta)-\chi_p(\Delta)]}.$$

Here $x_b$ and $x_a$ are the paired fractions of the iron before and after the treatment, and $\chi$ is the recombination rate per unit defect density and per excess electron. For complete conversion $x_b-x_a=1$.

The factor $C$ is not a universal constant. It depends on excess density, doping, temperature and defect parameters. For the defect parameters used here it also changes sign at one excess density, where the method fails.

## The simplest case

Suppose that each defect captures an electron and that a hole always follows quickly. Electron capture then sets the pace. With capture coefficient $k_n=\sigma_n v_n$ (cross section times thermal velocity), the rate per volume is $Nk_n\Delta$, so $1/\tau=Nk_n$. Changing all pairs into isolated iron changes $1/\tau$ by $N(k_{ni}-k_{np})$, and

$$C_{\rm simple}=\frac1{k_{ni}-k_{np}}.$$

The example uses illustrative parameters at 300 K. The pair's electron coefficient below corresponds to a cross section of $3\times10^{-14}$ cm², about ten times larger than values commonly reported for iron-boron pairs (a few $10^{-15}$ cm²); results that depend on this choice are flagged where they occur:

- Isolated iron: level 0.38 eV above the valence edge, $k_n=8.0\times10^{-7}$ and $k_p=1.12\times10^{-9}$ cm³/s.
- Pair: level 0.23 eV below the conduction edge, $k_n=6.0\times10^{-7}$ and $k_p=3.2\times10^{-8}$ cm³/s.

These give $C_{\rm simple}=1/(2.0\times10^{-7})=5.0\times10^{6}$ s cm⁻³, or $5.0\times10^{12}$ µs cm⁻³. Whether holes really follow quickly has to be checked, and this requires the full kinetics of a level.

## One level with capture and emission

Let $f$ be the probability that the level holds an electron, and let $n$ and $p$ be the electron and hole densities. Per defect, the net electron capture rate is $k_nn(1-f)-e_nf$. The net hole capture rate is $k_ppf-e_p(1-f)$.

In equilibrium each net rate vanishes separately (detailed balance). With subscript 0 for equilibrium,

$$e_n=k_n n_0\frac{1-f_0}{f_0}\equiv k_nn_1,\qquad e_p=k_pp_0\frac{f_0}{1-f_0}\equiv k_pp_1 .$$

Measure energies from the valence edge and let $T$ be the temperature in energy units, as in atomic units. For a level at $E$, Fermi energy $\mu$ and no degeneracy factor, $f_0=1/(1+e^{(E-\mu)/T})$, so $(1-f_0)/f_0=e^{(E-\mu)/T}$. For nondegenerate carriers $n_0=N_ce^{-(E_g-\mu)/T}$ and $p_0=N_ve^{-\mu/T}$, where $N_c,N_v$ are the effective band densities and $E_g$ is the gap. Hence

$$n_1=N_ce^{-(E_g-E)/T},\qquad p_1=N_ve^{-E/T},\qquad n_1p_1=n_0p_0 .$$

The coefficients $e_n,e_p$ are assumed to keep their equilibrium values under illumination.

In steady state the level gains electrons and holes equally fast:

$$k_nn(1-f)-k_nn_1f=k_ppf-k_pp_1(1-f).$$

Collecting the terms in $f$ gives

$$f=\frac{k_nn+k_pp_1}{D},\quad 1-f=\frac{k_nn_1+k_pp}{D},\quad D=k_n(n+n_1)+k_p(p+p_1).$$

Insert these in the net electron capture rate:

$$k_n\frac{n(k_nn_1+k_pp)-n_1(k_nn+k_pp_1)}{D}=\frac{k_nk_p(np-n_1p_1)}{D}.$$

The terms $k_nnn_1$ cancel. Replace $n_1p_1$ by $n_0p_0$ and divide numerator and denominator by $k_nk_p$:

$$\text{rate per defect}=\frac{np-n_0p_0}{(p+p_1)/k_n+(n+n_1)/k_p}.$$

If the defects are dilute, the charge they trap is small compared with $p_0+\Delta$. The hole density is then nearly the same as if electrons and holes had equal excess, so take $n=n_0+\Delta$, $p=p_0+\Delta$. Then $np-n_0p_0=\Delta(n_0+p_0+\Delta)$. Division by $\Delta$ gives

$$\chi(\Delta)=\frac{n_0+p_0+\Delta}{A+B\Delta},$$

$$A=\frac{p_0+p_1}{k_n}+\frac{n_0+n_1}{k_p},\qquad B=\frac1{k_n}+\frac1{k_p}.$$

### Test on the low-injection limit

Put $\Delta=0$. For the pair, $n_0$ and $p_1$ are negligible beside $n_1$ and $p_0$, so

$$\chi_p(0)\simeq k_n\,\frac{k_pp_0}{k_pp_0+k_nn_1}.$$

The fraction is the chance that a captured electron meets a hole before it escapes to the conduction band. It equals 1 in the simplest case. At $p_0=10^{16}$ cm⁻³ the pair has $n_1=3.97\times10^{15}$ cm⁻³. Hole capture then proceeds at $k_pp_0=3.2\times10^8$ s⁻¹ and escape at $k_nn_1=2.4\times10^9$ s⁻¹, so the chance is about 0.12. Hence $\chi_p(0)=7.1\times10^{-8}$ cm³/s.

Isolated iron has $n_1\simeq10^7$ cm⁻³, and escape to the conduction band is negligible. Its $\chi_i(0)$ stays near $8.0\times10^{-7}$ cm³/s. For complete conversion the low-injection factor is therefore $1.37\times10^{12}$ µs cm⁻³. The simplest estimate is too large by a factor 3.6, because it ignores escape from the pair. The size of this factor comes from the similar electron coefficients chosen here: with a pair electron cross section of $3\times10^{-15}$ cm² the simple and low-injection factors are $1.35\times10^{12}$ and $1.31\times10^{12}$ µs cm⁻³.

## Two populations and one subtraction

Dilute defects act independently, so their rates add. Let $1/\tau_{\rm res}$ collect all other recombination. With paired fraction $x$,

$$\frac1\tau=\frac1{\tau_{\rm res}}+N[x\chi_p+(1-x)\chi_i].$$

Breaking a pair conserves iron. It also leaves $p_0$ nearly unchanged: a neutral pair becomes a positive iron ion and a negative boron ion, whose charges balance. Isolated iron is almost fully ionized in the dark here, since $p_1/p_0=1.3\times10^{-3}$.

At equal $\Delta$ the same $\chi_i$, $\chi_p$ and $\tau_{\rm res}$ appear in both measurements. Subtract "before" from "after":

$$\frac1{\tau_a}-\frac1{\tau_b}=N[(x_a-x_b)\chi_p+(x_b-x_a)\chi_i]=N(x_b-x_a)(\chi_i-\chi_p).$$

Division by the factor multiplying $N$ is the stated result.

### Worked example

Take $p_0=10^{16}$ cm⁻³, $\Delta=10^{15}$ cm⁻³, $N=5\times10^{11}$ cm⁻³, $\tau_{\rm res}=200$ µs and complete conversion. Then

$$\chi_i=\frac{1.1\times10^{16}}{1.38\times10^{22}+8.93\times10^{23}}=1.213\times10^{-8}\ \text{cm}^3/\text{s},$$

$$\chi_p=\frac{1.1\times10^{16}}{1.83\times10^{22}+1.553\times10^{23}}=6.337\times10^{-8}\ \text{cm}^3/\text{s}.$$

In each denominator the first term is the electron-capture part and the second the hole-capture part. The pairs add $N\chi_p=3.17\times10^4$ s⁻¹ to the residual $5.0\times10^3$ s⁻¹, so $\tau_b=27.3$ µs. After dissociation the iron adds $6.07\times10^3$ s⁻¹, so $\tau_a=90.4$ µs. The lifetime rises, and $C$ must be negative:

$$C=\frac1{(1.213-6.337)\times10^{-8}}=-1.95\times10^7\ \text{s cm}^{-3}=-1.95\times10^{13}\ \text{µs cm}^{-3}.$$

The inverse lifetimes differ by $-0.0256$ µs⁻¹, and the product is $5.0\times10^{11}$ cm⁻³.

This arithmetic shows consistency. A stronger test generates lifetimes from the elementary capture and emission balances, with trapped charge included in neutrality. It was made for $p_0=10^{15},10^{16},10^{17}$ cm⁻³ and $\Delta=10^{12},10^{13},10^{15},10^{16}$ cm⁻³, with complete conversion and with $x$ falling from 0.95 to 0.10. The formula recovered the iron density within 0.3% in each of these cases. Close to the crossover discussed below the error grows: it is 1.4% at $p_0=10^{15}$, $\Delta=1.4\times10^{14}$ cm⁻³.

The trapped charge after dissociation is 0.05% of $\Delta$ in the example, but 2% at $\Delta=10^{13}$ cm⁻³. A measurement that senses holes as well as electrons is then affected, although the recombination rate hardly is.

## Sign change and the high-injection limit

The two $\chi$ have the same numerator. Their difference is

$$\chi_i-\chi_p=(n_0+p_0+\Delta)\frac{(A_p-A_i)-(B_i-B_p)\Delta}{(A_i+B_i\Delta)(A_p+B_p\Delta)}.$$

The second numerator is linear in $\Delta$, so there is at most one crossover unless the two $\chi$ coincide:

$$\Delta_c=\frac{A_p-A_i}{B_i-B_p}.$$

It is physical if $\Delta_c>0$. In the example $A_p-A_i=1.28\times10^{23}$ s cm⁻⁶ and $B_i-B_p=8.61\times10^8$ s cm⁻³, so $\Delta_c=1.49\times10^{14}$ cm⁻³. The point where the two lifetimes from the elementary balances coincide agrees with this formula within 0.3% at all three dopings.

Below $\Delta_c$ isolated iron is the stronger recombination centre and dissociation lowers the lifetime. Above it the order is reversed. The cause is the small hole capture coefficient of isolated iron. At $\Delta=10^{15}$ cm⁻³ the expression for $f$ gives 0.985: nearly every isolated iron atom already holds an electron and is waiting for a hole.

For the parameters used here the crossover moves little with doping, from $1.4\times10^{14}$ to $1.9\times10^{14}$ cm⁻³ as $p_0$ rises from $10^{15}$ to $10^{17}$ cm⁻³. In $A_p-A_i$ the doping is multiplied by $1/k_{np}-1/k_{ni}$, which is small because the electron coefficients are similar. The larger contribution, $n_{1p}/k_{pp}$, does not contain $p_0$. This weak dependence is not a general property of iron in silicon. With a pair electron cross section of $3\times10^{-15}$ cm², nearer reported values, the doping term dominates at high doping and the crossover moves from $1.6\times10^{14}$ to $2.0\times10^{15}$ cm⁻³ over the same range, so that $C$ at $\Delta=10^{15}$ cm⁻³ is positive for $p_0=10^{17}$ cm⁻³.

The factor itself does depend on doping. At fixed $\Delta=10^{15}$ cm⁻³ it goes from $-9.6\times10^{13}$ to $-4.7\times10^{12}$ µs cm⁻³ over the same range. The factor $n_0+p_0+\Delta$ in $\chi_i-\chi_p$ lowers $|C|$, while the growth of $A_i$ and $A_p$ offsets part of the change.

For $\Delta$ far above $p_0$, $n_1$ and $p_1$, $\chi\to1/B=k_nk_p/(k_n+k_p)$. The capture of an electron and the capture of a hole then act in series: their mean waiting times add. The values are $1.12\times10^{-9}$ cm³/s for iron and $3.04\times10^{-8}$ cm³/s for the pair, so $C\to-3.42\times10^{13}$ µs cm⁻³. At $\Delta=10^{16}$ cm⁻³ the factor is $-2.48\times10^{13}$ µs cm⁻³, so this limit has not yet been reached. The elementary balances reproduce the low and high limits within 0.5% at $\Delta=10^9$ and $10^{20}$ cm⁻³. The latter is a mathematical limit of the model, outside its nondegenerate range.

## Random error

Write $y=1/\tau$. A small lifetime error gives $\delta y=-\delta\tau/\tau^2$, of size $ry$ for relative error $r$. Independent errors add in squares:

$$\delta N=|C|\,r\sqrt{\frac1{\tau_a^2}+\frac1{\tau_b^2}} .$$

For $r=1\%$ the example gives

$$\delta N=1.95\times10^{13}\times0.01\times0.0383=7.5\times10^9\ \text{cm}^{-3},$$

or 1.5% of $N$. A random sample of 200,000 pairs of lifetimes with 1% Gaussian errors has the predicted spread within 2%. At the crossover $|C|$ diverges while the lifetimes remain finite, so the error diverges: there is no signal to calibrate.

## How complete is the conversion?

**Before: equilibrium in the dark.** Consider one iron atom that can occupy $N_{\rm site}$ interstitial sites per volume. Each boron atom has four nearest such sites. Give these a binding energy $E_b$ and all others zero energy, and neglect shared sites. The Boltzmann weights are $4N_Be^{E_b/T}$ for bound iron and $N_{\rm site}-4N_B$ for free iron. Since $N_B\ll N_{\rm site}$,

$$\frac{x_b}{1-x_b}=\frac{4N_B}{N_{\rm site}}e^{E_b/T}.$$

With $N_B\simeq p_0$, $N_{\rm site}=5\times10^{22}$ cm⁻³ and a rough $E_b=0.58$ eV, the ratio is about $4.4\times10^3$, and 0.023% of the iron is unpaired. This assumes that the wafer has rested long enough to reach equilibrium.

**After: pairing starts again.** Let iron ions diffuse with coefficient $D_{\rm Fe}$ around a fixed boron ion. In atomic units their attraction is $U=-1/(\varepsilon r)$, where $\varepsilon$ is the relative permittivity. The steady inward current for iron density $c(r)$ is

$$J=4\pi r^2D_{\rm Fe}\left(c'+\frac{cU'}{T}\right)=4\pi D_{\rm Fe}(r^2c'+Rc),\qquad R=\frac1{\varepsilon T}.$$

Iron is absorbed at contact distance $a$, so $c(a)=0$. The solution is

$$c(r)=\frac{J}{4\pi D_{\rm Fe}R}\left(1-e^{R/r-R/a}\right).$$

Differentiation gives $r^2c'=(J/4\pi D_{\rm Fe})e^{R/r-R/a}$, and adding $Rc$ restores the constant current. Far away $c\to c_\infty$, hence

$$J=\frac{4\pi D_{\rm Fe}Rc_\infty}{1-e^{-R/a}}\simeq4\pi D_{\rm Fe}Rc_\infty .$$

Here $R=4.76$ nm and $a=0.235$ nm, so the exponential is about $10^{-9}$. With $N_B$ boron ions per volume, each iron atom pairs at the rate $1/t_{\rm pair}=4\pi D_{\rm Fe}RN_B$. For a rough $D_{\rm Fe}=8.2\times10^{-15}$ cm²/s this gives $t_{\rm pair}\simeq2.0\times10^3$ s. Screening by holes, which lowers the rate by about 9% at this doping, and thermal break-up are neglected.

If dissociation was complete at time zero and the freed iron has spread evenly among the boron ions, a delay $t$ in the dark leaves $x_a=1-e^{-t/t_{\rm pair}}$. Ten seconds give 0.49%. Iron still within a few nanometres of its former partner returns much faster, so a short treatment can leave more pairs than this: an ion starting 3 nm from boron is recaptured within ten seconds with probability near 0.6, and diffusing over the mean boron spacing takes several hundred seconds at this $D_{\rm Fe}$. The rate applies in the dark because the attraction acts only on positive iron; under strong illumination most isolated iron is neutral. Using the complete-conversion factor then makes $N$ about 0.5% too low, since the signal is reduced by $x_b-x_a$.

## Reading a real measurement

The example represents a boron-doped silicon solar wafer. Its doping is ordinary; its iron density is plausible for contaminated material and high for a clean modern wafer. The defect values are rough, and they matter more than the lifetime noise assumed above. Moving the pair level from 0.23 to 0.26 eV below the conduction edge, all else fixed, changes $C$ to $-8.9\times10^{12}$ µs cm⁻³, less than half its size. A degeneracy factor that reduced $n_1$ of the pair to about 0.31 of its value would act in the same way. Raising only the pair's hole cross section from $2\times10^{-15}$ to $3\times10^{-15}$ cm² gives $-1.28\times10^{13}$ µs cm⁻³. Lowering only its electron cross section from $3\times10^{-14}$ to $3\times10^{-15}$ cm² gives $-4.9\times10^{13}$ µs cm⁻³. An accurate absolute iron density therefore needs either more accurate defect parameters or a factor calibrated against an independent iron measurement at the same doping, excess density and temperature.

The conditions of measurement also move the result. The following changes are taken one at a time:

- **Equal light instead of equal $\Delta$.** The longer lifetime after dissociation raises the excess density to $5.6\times10^{15}$ cm⁻³. There $\chi_i$ is smaller, and the original $C$ gives $5.9\times10^{11}$ cm⁻³, 18% above the true iron density.
- **Warm wafer.** At 310 K, with cross sections fixed, $C=-2.65\times10^{13}$ µs cm⁻³. Applying the 300 K factor to data taken at 310 K makes $N$ 26% too low. The main cause is the larger $n_1$ of the pair: more electrons escape from it.
- **Changed residual lifetime.** If the treatment creates other defects and $\tau_{\rm res}$ falls from 200 to 180 µs, the apparent iron density is $4.89\times10^{11}$ cm⁻³, 2% low.
- **Surfaces.** For a 180 µm wafer with uniform generation, carrier diffusivity 27 cm²/s and the same average $\Delta$, a surface recombination velocity of 1000 cm/s gives $5.01\times10^{11}$ cm⁻³. The shift is only about 0.2%, provided that the surfaces are the same in both measurements. The lifetimes, however, fall to 7.3 and 9.0 µs, and the random error for 1% lifetime noise rises from 1.5% to about 7% of $N$. Strongly nonuniform generation is not covered by this number.

For these parameters, the changes of $\Delta$ and temperature above shift the result more than ten seconds of dark re-pairing by evenly spread iron, or surface recombination that is identical in both measurements. Surface recombination that changes between the measurements is a different matter: it acts like a changed residual lifetime and can cause a large error. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
temperature: 300 K
band gap: 1.12 eV
hole density p0: 1e+16 cm^-3
true iron density: 5e+11 cm^-3
excess density: 1e+15 cm^-3
residual lifetime: 200 us
Fe level above valence edge: 0.38 eV
Fe sigma_n, sigma_p: 4.0e-14, 7.0e-17 cm^2
Fe k_n, k_p: 8.000e-07, 1.120e-09 cm^3/s
Fe n1, p1: 1.074e+07, 1.281e+13 cm^-3
Fe chi at example: 1.213e-08 cm^3/s
FeB level above valence edge: 0.89 eV
FeB sigma_n, sigma_p: 3.0e-14, 2.0e-15 cm^2
FeB k_n, k_p: 6.000e-07, 3.200e-08 cm^3/s
FeB n1, p1: 3.968e+15, 3.468e+04 cm^-3
FeB chi at example: 6.337e-08 cm^3/s
lifetime before: 27.26 us
lifetime after: 90.36 us
C at example: -1.952e+13 us cm^-3
recovered iron: 5e+11 cm^-3
iron error for 1% lifetime noise: 1.5 %
C low-injection limit: 1.374e+12 us cm^-3
C high-injection limit: -3.417e+13 us cm^-3
C at excess 1e+13 cm^-3: 2.528e+12 us cm^-3
C at excess 1e+14 cm^-3: 3.456e+13 us cm^-3
C at excess 2e+14 cm^-3: -6.265e+13 us cm^-3
C at excess 1e+16 cm^-3: -2.479e+13 us cm^-3
p0 1e+15 cm^-3: crossover 1.445e+14 cm^-3, C -9.636e+13 us cm^-3
p0 1e+16 cm^-3: crossover 1.488e+14 cm^-3, C -1.952e+13 us cm^-3
p0 1e+17 cm^-3: crossover 1.923e+14 cm^-3, C -4.694e+12 us cm^-3
trapped charge/excess, before: 0.009 %
trapped charge/excess, after: 0.0492 %
same, after, at excess 1e13 cm^-3: 2.08 %
binding energy: 0.58 eV
unpaired iron in dark: 0.0226 %
Coulomb capture radius: 4.76 nm
iron diffusivity: 8.18e-15 cm^2/s
pairing time: 2.04e+03 s
re-paired after 10 s: 0.488 %
equal light: excess after: 5.597e+15 cm^-3
equal light: apparent iron: 5.881e+11 cm^-3
residual drifts to 180 us: iron: 4.892e+11 cm^-3
wafer: 180 um, diffusivity 27 cm^2/s
surface 10 cm/s: apparent iron: 5e+11 cm^-3
surface 1000 cm/s: apparent iron: 5.01e+11 cm^-3
C at 310 K: -2.647e+13 us cm^-3
C, pair level 0.26 eV below band: -8.909e+12 us cm^-3
C, pair sigma_p 3e-15 cm^2: -1.28e+13 us cm^-3
```
